# Polarisation Fields in Periodic Nitride Well-Barrier Stacks with Unequal Permittivities: verification in Python

```python
"""
Result under test: in a periodic well-barrier stack with zero average field,
    F_w = (P_b - P_w) L_b / (eps_w L_b + eps_b L_w),  F_b = -F_w L_w / L_b.
F: electric field along the growth axis +z; P: zero-field polarisation;
L: layer thickness; eps: static permittivity; w: well; b: barrier.
An average field F_0 adds F_0 eps_b (L_w + L_b)/(eps_w L_b + eps_b L_w) to F_w.
SI units are used internally, except in the Schroedinger part (eV and nm).
Material-like inputs are round model values, not measured results.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

EPS0, QE = const.epsilon_0, const.e
NM, MVCM, UCCM2 = 1e-9, 1e8, 1e-2


def layer_fields(lw, lb, ew, eb, jump, mean_field=0.0):
    """Fields from the derived formula; ew and eb are relative values."""
    denominator = EPS0 * (ew * lb + eb * lw)
    well = (jump * lb + mean_field * EPS0 * eb * (lw + lb)) / denominator
    barrier = (mean_field * (lw + lb) - well * lw) / lb
    return well, barrier


def well_fraction(lw, lb, ramp=0.0, step=0.05 * NM):
    """One period centred on the well; ramp is the full interface width."""
    count = int(round((lw + lb) / step))
    z = (np.arange(count) + 0.5) * step - (lw + lb) / 2
    if ramp == 0:
        return (np.abs(z) < lw / 2).astype(float)
    return np.clip((lw / 2 - np.abs(z)) / ramp + 0.5, 0, 1)


def bound_charge_field(pol, eps_r, free_sheets=0.0):
    """Iterate the vacuum field of all charges with induced polarisation."""
    field = np.zeros(len(pol))
    for _ in range(700):
        total_pol = pol + EPS0 * (eps_r - 1) * field
        sheets = free_sheets - (total_pol - np.roll(total_pol, 1))
        vacuum_field = np.cumsum(sheets) / EPS0
        vacuum_field -= vacuum_field.mean()
        field += (vacuum_field - field) / eps_r.max()
    return field


def poisson_stack(pol, eps_r, step, mean_field, node_sheets=None):
    """Finite-volume Poisson solution between two fixed potentials."""
    cells = len(pol)
    if node_sheets is None:
        node_sheets = np.zeros(cells + 1)
    end_potential = -mean_field * cells * step
    matrix = (np.diag(-(eps_r[1:] + eps_r[:-1]))
              + np.diag(eps_r[1:-1], 1) + np.diag(eps_r[1:-1], -1))
    source = step * (np.diff(pol) - node_sheets[1:-1]) / EPS0
    source[-1] -= eps_r[-1] * end_potential
    inner = np.linalg.solve(matrix, source)
    potential = np.concatenate(([0.0], inner, [end_potential]))
    return -np.diff(potential) / step


# Worked-example inputs
LW, LB, EW, EB = 3 * NM, 10 * NM, 11.0, 10.0
JUMP, PERIODS = -2.2 * UCCM2, 20
GAP_WELL = 2.9
PERIOD = LW + LB
FW, FB = layer_fields(LW, LB, EW, EB, JUMP)
DENOM = EW * LB + EB * LW

# Two-layer formula against the bound-charge calculation
for lw, lb, ew, eb, jump in [(LW, LB, EW, EB, JUMP),
                             (4 * NM, 6 * NM, 20.0, 5.0, 0.015),
                             (8 * NM, 2 * NM, 6.0, 18.0, 0.030)]:
    share = well_fraction(lw, lb)
    numeric = bound_charge_field(0.05 - jump * share, eb + (ew - eb) * share)
    expected_w, expected_b = layer_fields(lw, lb, ew, eb, jump)
    assert np.allclose(numeric[share == 1], expected_w, rtol=1e-8)
    assert np.allclose(numeric[share == 0], expected_b, rtol=1e-8)

# Limits and sensitivity to the well permittivity
thick_limit = JUMP / (EPS0 * EW)
assert abs(layer_fields(LW, 1e6 * LW, EW, EB, JUMP)[0] / thick_limit - 1) < 1e-5
sensitivity = -EW * LB / DENOM
up = layer_fields(LW, LB, EW * 1.0001, EB, JUMP)[0]
down = layer_fields(LW, LB, EW * 0.9999, EB, JUMP)[0]
numeric_slope = np.log(up / down) / np.log(1.0001 / 0.9999)
assert abs(numeric_slope - sensitivity) < 1e-6

# General periodic profile, here with 1 nm linear interfaces
share = well_fraction(LW, LB, ramp=1 * NM)
graded_pol, graded_eps = -JUMP * share, EB + (EW - EB) * share
graded = bound_charge_field(graded_pol, graded_eps)
displacement = np.mean(graded_pol / graded_eps) / np.mean(1 / graded_eps)
graded_formula = (displacement - graded_pol) / (EPS0 * graded_eps)
assert np.max(np.abs(graded - graded_formula)) < 1e-7 * abs(FW)
graded_mid = graded[len(graded) // 2]
graded_swing = np.sum(np.abs(graded)) * 0.05 * NM / 2

# Electron-hole sheets at the well faces
pair_density = 0.1 * abs(JUMP) / QE
share = well_fraction(LW, LB)
well_cells = np.flatnonzero(share)
sheets = np.zeros(len(share))
sheets[well_cells[0]] = QE * pair_density
sheets[well_cells[-1] + 1] = -QE * pair_density
screened = bound_charge_field(-JUMP * share, EB + (EW - EB) * share, sheets)
screened_formula = layer_fields(LW, LB, EW, EB, JUMP + QE * pair_density)[0]
assert abs(screened[well_cells[0]] / screened_formula - 1) < 1e-8

# Finite stack with an average field
STEP = 0.5 * NM
one_period = np.array([0.0] * 10 + [1.0] * 6 + [0.0] * 10)
stack = np.tile(one_period, PERIODS)
stack_pol, stack_eps = -JUMP * stack, EB + (EW - EB) * stack
length = PERIODS * PERIOD
end_voltage = 1.0
mean_end = end_voltage / length
numeric = poisson_stack(stack_pol, stack_eps, STEP, mean_end)
biased_w, biased_b = layer_fields(LW, LB, EW, EB, JUMP, mean_end)
assert np.allclose(numeric[stack == 1], biased_w, rtol=1e-7)
assert np.allclose(numeric[stack == 0], biased_b, rtol=1e-7)

# With field-free barriers every well adds to the end-to-end voltage
open_drop = abs(JUMP) * LW / (EPS0 * EW)
open_mean = np.sign(JUMP) * open_drop / PERIOD
numeric = poisson_stack(stack_pol, stack_eps, STEP, open_mean)
assert np.max(np.abs(numeric[stack == 0])) < 1e-7 * abs(FW)
assert abs(numeric[stack == 1][0] / thick_limit - 1) < 1e-7
wells_to_gap = GAP_WELL / open_drop

# End sheets make the outside field-free and the inside periodic
outside = 40
extended = np.concatenate((np.zeros(outside), stack, np.zeros(outside)))
end_charge = EPS0 * EB * FB
sheets = np.zeros(len(extended) + 1)
sheets[outside], sheets[outside + len(stack)] = end_charge, -end_charge
numeric = poisson_stack(-JUMP * extended, EB + (EW - EB) * extended,
                        STEP, 0.0, sheets)
assert np.max(np.abs(numeric[:outside])) < 1e-7 * abs(FW)
assert np.max(np.abs(numeric[-outside:])) < 1e-7 * abs(FW)
assert np.allclose(numeric[extended == 1], FW, rtol=1e-7)

# Donor density for which the end voltage just depletes the whole stack
eps_effective = PERIOD / (LW / EW + LB / EB)
donors = 2 * EPS0 * eps_effective * end_voltage / (QE * length**2)
peak_mean = 2 * end_voltage / length
numeric = poisson_stack(stack_pol, stack_eps, STEP, mean_end,
                        np.full(len(stack) + 1, QE * donors * STEP))
period_means = numeric.reshape(PERIODS, -1).mean(axis=1)
assert abs(period_means[0] / peak_mean - 0.5 / PERIODS) < 0.01
assert abs(period_means[-1] / peak_mean - 1 + 0.5 / PERIODS) < 0.01
donor_change = layer_fields(LW, LB, EW, EB, JUMP, peak_mean)[0] - FW

# Five-period junction with a round end-to-end voltage
junction_voltage, junction_periods = 3.0, 5
junction_mean = junction_voltage / (junction_periods * PERIOD)
junction_w = layer_fields(LW, LB, EW, EB, JUMP, junction_mean)[0]

# Field-induced axial strain, with zero change of axial stress
E33, C33 = 0.7, 390e9
coupled = np.array([[1, 0, -E33 / C33, 0],
                    [0, 1, 0, -E33 / C33],
                    [E33, -E33, EPS0 * EW, -EPS0 * EB],
                    [0, 0, LW, LB]])
elastic_w = np.linalg.solve(coupled, np.array([0, 0, JUMP, 0]))[2]
extra_eps = E33**2 / (C33 * EPS0)
elastic_formula = layer_fields(LW, LB, EW + extra_eps,
                               EB + extra_eps, JUMP)[0]
assert abs(elastic_w / elastic_formula - 1) < 1e-8

# Single-particle states in one period; energies in eV, lengths in nm
KINETIC = const.hbar**2 / (2 * const.m_e * QE * NM**2)
MASS_E, MASS_H, OFFSET_E, OFFSET_H = 0.2, 1.8, 0.35, 0.15
width, well_width = PERIOD / NM, LW / NM
POINTS = 520
dz = width / POINTS
z = (np.arange(POINTS) + 0.5) * dz - width / 2


def particle_potential(charge, offset, field):
    half_drop = field * NM * well_width / 2
    phi = np.interp(z, [-width / 2, -well_width / 2, well_width / 2, width / 2],
                    [0, half_drop, -half_drop, 0])
    return charge * phi + offset * (np.abs(z) > well_width / 2)


def ground_energy(mass, charge, offset, field, open_edges=False):
    hopping = KINETIC / (mass * dz**2)
    diagonal = 2 * hopping + particle_potential(charge, offset, field)
    edge = -hopping if open_edges else hopping
    diagonal[[0, -1]] += edge
    return eigh_tridiagonal(diagonal, np.full(POINTS - 1, -hopping),
                            select='i', select_range=(0, 0))[0][0]


def sine_basis_energy(mass, charge, offset, field, size=120):
    order = np.arange(1, size + 1)
    basis = np.sqrt(2 / width) * np.sin(
        np.pi * np.outer(z + width / 2, order) / width)
    potential = particle_potential(charge, offset, field)
    matrix = basis.T @ (potential[:, None] * basis) * dz
    matrix += np.diag(KINETIC / mass * (np.pi * order / width)**2)
    return np.linalg.eigvalsh(matrix)[0]


carriers = [(MASS_E, -1, OFFSET_E), (MASS_H, 1, OFFSET_H)]
for carrier in carriers:
    for field in (0.0, FW):
        # 1 meV allows for the finite grid and the finite sine basis
        assert abs(ground_energy(*carrier, field)
                   - sine_basis_energy(*carrier, field)) < 1e-3


def pair_energy(field):
    return sum(ground_energy(*carrier, field) for carrier in carriers)


equal_eps_w = layer_fields(LW, LB, EB, EB, JUMP)[0]
shift = pair_energy(FW) - pair_energy(0.0)
equal_eps_shift = pair_energy(equal_eps_w) - pair_energy(0.0)
assert -abs(FW) * LW < shift < 0

# Hard and zero-slope edges bracket the lowest miniband
band_bound = (ground_energy(*carriers[0], FW)
              - ground_energy(*carriers[0], FW, open_edges=True))
assert band_bound > -1e-9
reduced_mass = MASS_E * MASS_H / (MASS_E + MASS_H)
rydberg = const.value('Rydberg constant times hc in eV')
exciton_scale = rydberg * reduced_mass / EW**2
swing = abs(FW) * LW
assert swing < GAP_WELL

print(f"Well thickness: {LW/NM:.1f} nm")
print(f"Barrier thickness: {LB/NM:.1f} nm")
print(f"Relative permittivity, well: {EW:.1f}")
print(f"Relative permittivity, barrier: {EB:.1f}")
print(f"Polarisation jump P_b-P_w: {JUMP/UCCM2:.2f} uC/cm2")
print(f"Number of periods: {PERIODS}")
print(f"eps_w L_b + eps_b L_w, relative eps: {DENOM/NM:.1f} nm")
print(f"Well field: {FW/MVCM:.3f} MV/cm = {FW*NM:.4f} V/nm")
print(f"Barrier field: {FB/MVCM:.3f} MV/cm")
print(f"Potential drop across well: {swing:.3f} V")
print(f"Thick-barrier well field: {thick_limit/MVCM:.3f} MV/cm")
print(f"Log sensitivity of |F_w| to eps_w: {sensitivity:.3f}")
print(f"Well field, both eps = barrier: {equal_eps_w/MVCM:.3f} MV/cm")
print(f"Error of that field magnitude: {100*(equal_eps_w/FW-1):.1f} %")
print(f"Drop per well, field-free barriers: {open_drop:.3f} V")
print(f"Rough well gap used: {GAP_WELL:.1f} eV")
print(f"Wells for summed drop to reach gap: {wells_to_gap:.1f}")
print(f"End charge magnitude: {abs(end_charge)/UCCM2:.3f} uC/cm2")
print(f"End carrier density: {abs(end_charge)/QE*1e-4:.2e} cm^-2")
print(f"End voltage considered: {end_voltage:.1f} V")
print(f"Its average field, 20 periods: {mean_end/MVCM:.4f} MV/cm")
print(f"Well-field change from it: {(biased_w-FW)/MVCM:+.4f} MV/cm")
print(f"Donors just depleting stack: {donors*1e-6:.2e} cm^-3")
print(f"Peak average field then: {peak_mean/MVCM:.4f} MV/cm")
print(f"Well-field change at that peak: {donor_change/MVCM:+.4f} MV/cm")
print(f"Junction voltage: {junction_voltage:.1f} V")
print(f"Junction periods: {junction_periods}")
print(f"Junction average field: {junction_mean/MVCM:.3f} MV/cm")
print(f"Junction well field: {junction_w/MVCM:.3f} MV/cm")
print(f"Pairs for 10% screening: {pair_density*1e-4:.2e} cm^-2")
print(f"Screened well field: {screened_formula/MVCM:.3f} MV/cm")
print(f"Mid-well field, 1 nm grading: {graded_mid/MVCM:.3f} MV/cm")
print(f"Potential swing, 1 nm grading: {graded_swing:.3f} V")
print(f"Piezoelectric e33 used: {E33:.2f} C/m2")
print(f"Elastic C33 used: {C33/1e9:.0f} GPa")
print(f"Added relative permittivity: {extra_eps:.3f}")
print(f"Elastic change of |F_w|: {100*(elastic_w/FW-1):.2f} %")
print(f"Electron, hole axial masses: {MASS_E:.1f}, {MASS_H:.1f} m0")
print(f"Electron, hole offsets: {OFFSET_E:.2f}, {OFFSET_H:.2f} eV")
print(f"Pair confinement energy, no field: {pair_energy(0.0):.3f} eV")
print(f"Shift of pair levels from field, no exciton term: {1000*shift:.1f} meV")
print(f"Shift with both eps = barrier: {1000*equal_eps_shift:.1f} meV")
print(f"Electron miniband width bound: {1000*band_bound:.2e} meV")
print(f"Bulk exciton energy scale: {1000*exciton_scale:.1f} meV")
print(f"Potential swing / well gap: {swing/GAP_WELL:.3f}")
print("all good")
```

Running it gives:

```
Well thickness: 3.0 nm
Barrier thickness: 10.0 nm
Relative permittivity, well: 11.0
Relative permittivity, barrier: 10.0
Polarisation jump P_b-P_w: -2.20 uC/cm2
Number of periods: 20
eps_w L_b + eps_b L_w, relative eps: 140.0 nm
Well field: -1.775 MV/cm = -0.1775 V/nm
Barrier field: 0.532 MV/cm
Potential drop across well: 0.532 V
Thick-barrier well field: -2.259 MV/cm
Log sensitivity of |F_w| to eps_w: -0.786
Well field, both eps = barrier: -1.911 MV/cm
Error of that field magnitude: 7.7 %
Drop per well, field-free barriers: 0.678 V
Rough well gap used: 2.9 eV
Wells for summed drop to reach gap: 4.3
End charge magnitude: 0.471 uC/cm2
End carrier density: 2.94e+12 cm^-2
End voltage considered: 1.0 V
Its average field, 20 periods: 0.0385 MV/cm
Well-field change from it: +0.0357 MV/cm
Donors just depleting stack: 1.67e+16 cm^-3
Peak average field then: 0.0769 MV/cm
Well-field change at that peak: +0.0714 MV/cm
Junction voltage: 3.0 V
Junction periods: 5
Junction average field: 0.462 MV/cm
Junction well field: -1.346 MV/cm
Pairs for 10% screening: 1.37e+12 cm^-2
Screened well field: -1.597 MV/cm
Mid-well field, 1 nm grading: -1.770 MV/cm
Potential swing, 1 nm grading: 0.496 V
Piezoelectric e33 used: 0.70 C/m2
Elastic C33 used: 390 GPa
Added relative permittivity: 0.142
Elastic change of |F_w|: -1.30 %
Electron, hole axial masses: 0.2, 1.8 m0
Electron, hole offsets: 0.35, 0.15 eV
Pair confinement energy, no field: 0.106 eV
Shift of pair levels from field, no exciton term: -226.7 meV
Shift with both eps = barrier: -253.1 meV
Electron miniband width bound: 8.22e-03 meV
Bulk exciton energy scale: 20.2 meV
Potential swing / well gap: 0.184
all good
```
